# Plastic collapse of slender open-cell foams: the three-halves law: verification in Python

```python
"""Plastic collapse of an open-cell Kelvin foam under uniaxial stress
along a cube axis.
Result under test: collapse = C * yield * R**1.5, for slender edges
and small elastic strain before collapse,
with C = (sqrt(2)/4)*(2*sqrt(2)/3)**1.5 for square edge sections.
R: relative density; t: section side; l: edge length; tau = t/l.
The frame is checked by limit analysis (linear programming) over all
equilibrium edge forces and moments. Frame units: l = 1, yield = 1."""
import itertools
import numpy as np
from scipy.optimize import linprog
from scipy import constants

r2 = np.sqrt(2.0)

# Periodic frame; lattice coordinates have period 4 and unit l/sqrt(2).
vertices = sorted({p for w in ((0, 1, 2), (0, 3, 2))
                   for p in itertools.permutations(w)})
edges = []
for a, b in itertools.combinations(range(len(vertices)), 2):
    d = (np.array(vertices[b]) - np.array(vertices[a]) + 2) % 4 - 2
    if d @ d == 2:
        e = d / r2
        normal = np.eye(3)[np.where(d == 0)[0][0]]
        axes = np.array([e, normal, np.cross(e, normal)])
        edges.append((a, b, axes, np.array(vertices[a]) + d / 2))
n_edge, n_vert = len(edges), len(vertices)
assert (n_edge, n_vert) == (24, 12)
volume = (4 / r2) ** 3


def skew(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]],
                     [-v[1], v[0], 0]])


# Unknowns per edge: transmitted force F and moment m at its middle.
n_x = 6 * n_edge
balance = np.zeros((6 * n_vert, n_x))
stress_rows = np.zeros((6, n_x))
pairs = [(2, 2), (0, 1), (0, 2), (1, 2), (0, 0), (1, 1)]
for i, (a, b, axes, mid) in enumerate(edges):
    f, m = slice(6*i, 6*i+3), slice(6*i+3, 6*i+6)
    half_couple = skew(axes[0]) / 2
    balance[6*a:6*a+3, f] += np.eye(3)
    balance[6*b:6*b+3, f] -= np.eye(3)
    for v, sign in ((a, 1), (b, -1)):
        balance[6*v+3:6*v+6, f] += half_couple
        balance[6*v+3:6*v+6, m] += sign * np.eye(3)
    for k, (p, q) in enumerate(pairs):
        stress_rows[k, 6*i+q] += axes[0][p] / volume


def limit_stress(tau, confined=False):
    """Largest compressive stress / yield, by linear programming.
    Forces and moments are scaled by tau**2. Tangents represent the
    squared axial-force term of the yield condition."""
    n_u = 6 * n_edge
    size = n_x + n_u + n_edge + 1
    rows, rhs = [], []
    capacity_inverse = np.array([3*np.sqrt(3), 4, 4]) / tau
    tangents = np.linspace(0, 1, 21)
    for i, (a, b, axes, mid) in enumerate(edges):
        g = n_x + n_u + i
        for sign in (1, -1):
            row = np.zeros(size)
            row[6*i:6*i+3] = sign * axes[0]
            row[g] = -1
            rows.append(row)
            rhs.append(0)
        for end, end_sign in enumerate((1, -1)):
            u0 = n_x + 6*i + 3*end
            for c in range(3):
                for sign in (1, -1):
                    row = np.zeros(size)
                    scale = sign * capacity_inverse[c]
                    row[6*i:6*i+3] = scale * (
                        axes[c] @ skew(axes[0]) / 2)
                    row[6*i+3:6*i+6] = scale * end_sign * axes[c]
                    row[u0+c] = -1
                    rows.append(row)
                    rhs.append(0)
            for nk in tangents:
                row = np.zeros(size)
                row[u0:u0+3] = 1
                row[g] = 2 * nk
                rows.append(row)
                rhs.append(1 + nk**2)
    used = 4 if confined else 6
    equality = np.zeros((6*n_vert + used, size))
    equality[:6*n_vert, :n_x] = balance
    equality[6*n_vert:, :n_x] = stress_rows[:used]
    equality[6*n_vert, -1] = 1
    cost = np.zeros(size)
    cost[-1] = -1
    bounds = ([(None, None)]*n_x + [(0, None)]*(n_u+n_edge)
              + [(None, None)])
    answer = linprog(cost, A_ub=np.array(rows), b_ub=rhs,
                     A_eq=equality, b_eq=np.zeros(len(equality)),
                     bounds=bounds, method="highs")
    assert answer.status == 0, answer.message
    return answer.x[-1] * tau**2


density_factor = 3 / (2*r2)
C = r2/4 * (2*r2/3)**1.5


def collapse_with_axial(tau):
    n = np.sqrt(1/tau**2 + 1) - 1/tau
    return n * tau**2 / r2


# Hinge moment and axial interaction from integrals over the section.
y = (np.arange(200000) + 0.5)/200000 - 0.5
moment_numeric = np.mean(np.clip(400*y, -1, 1)*y)
assert abs(moment_numeric/0.25 - 1) < 1e-4
for shift in (0.1, 0.3):
    block = np.sign(y - shift)
    assert abs(np.mean(block*y)/0.25 + np.mean(block)**2 - 1) < 1e-4

# Exponent, prefactor and confined limit from the full frame.
slender = np.array([0.02, 0.04, 0.08])
lp_slender = np.array([limit_stress(x) for x in slender])
R_slender = density_factor * slender**2
slope = np.polyfit(np.log(R_slender), np.log(lp_slender), 1)[0]
C_lp = lp_slender[0] / R_slender[0]**1.5
assert abs(slope - 1.5) < 0.003
assert abs(C_lp/C - 1) < 0.003
confined_slender = np.array([limit_stress(x, True)
                             for x in slender[:2]])
confined_ratio = confined_slender / (R_slender[:2]/3)
assert np.all(abs(confined_ratio - 1) < 0.02)


# Elastic modulus from minimum complementary energy.
def elastic_modulus(tau):
    H = np.zeros((n_x, n_x))
    torsion_ratio = (1/12) / (0.1406/(2*(1+0.3)))
    for i, (a, b, axes, mid) in enumerate(edges):
        e = axes[0]
        S = skew(e)
        H[6*i:6*i+3, 6*i:6*i+3] = (S.T@S/12
                                   + tau**2/12*np.outer(e, e))
        H[6*i+3:6*i+6, 6*i+3:6*i+6] = (
            np.eye(3) + (torsion_ratio-1)*np.outer(e, e))
    A = np.vstack([balance, stress_rows])
    b = np.zeros(len(A))
    b[6*n_vert] = 1
    K = np.block([[H, A.T], [A, np.zeros((len(A), len(A)))]])
    x = np.linalg.lstsq(K, np.r_[np.zeros(n_x), b], rcond=1e-11)[0]
    x = x[:n_x]
    assert np.max(abs(A@x-b)) < 1e-7
    return tau**4/12 * volume / (x@H@x)


def modulus_formula(tau):
    return 6*r2*tau**4/12/(1+tau**2)


for x in (0.1, 0.3):
    assert abs(elastic_modulus(x)/modulus_formula(x)-1) < 1e-5


# Share of the nominal edge volume left after overlaps count once.
def union_share(tau):
    rng = np.random.default_rng(4)
    local = rng.random((100000, 3)) - 0.5
    local *= r2 * np.array([1, tau, tau])
    points = edges[0][3] + local @ edges[0][2]
    covered = np.zeros(len(points))
    half = r2/2 * np.array([1, tau, tau]) + 1e-12
    for a, b, axes, mid in edges:
        d = (points-mid+2) % 4 - 2
        covered += np.all(abs(d@axes.T) <= half, axis=1)
    assert covered.min() >= 1
    return np.mean(1/covered)


assert 0 < 1-union_share(0.02) < 0.02

# Worked example: round, rough values for a porous polymer film.
E_s, yield_s, R, length = 4e9, 80e6, 0.10, 20e-9
tau = np.sqrt(R/density_factor)
t = tau*length
M_p = yield_s*t**3/4
P = 2*r2*M_p/length
collapse = P/(2*length**2)
lp_free = limit_stress(tau)
lp_confined = limit_stress(tau, True)
assert abs(lp_free/collapse_with_axial(tau)-1) < 0.003
E_foam = E_s*modulus_formula(tau)
n_axial = P/r2/(yield_s*t**2)
share = union_share(tau)
buckling_strain = 0.05
E_factor = 6*r2/12/density_factor**2
R_cross = (C*yield_s/(buckling_strain*E_factor*E_s))**2
gamma_liquid, gamma_solid = 0.07, 0.04
throat = np.sqrt(3)/2*length - t/2
capillary = 2*gamma_liquid/throat
surface_ratio = 4*gamma_solid/(t*yield_s)
T_room, T_use, T_soft = 25, 125, 450
hot_factor = (T_soft-T_use)/(T_soft-T_room)
polish = 2*constants.psi

print("TESTS ON THE FULL FRAME")
print(f"density factor R/(t/l)^2: {density_factor:.4f}")
print(f"C from formula: {C:.4f}; from frame: {C_lp:.4f}")
print(f"fitted density exponent, free sides: {slope:.4f}")
print("confined stress/(yield*R/3), t/l=0.02 and 0.04: "
      f"{confined_ratio[0]:.4f}, {confined_ratio[1]:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"solid modulus: {E_s/1e9:.1f} GPa")
print(f"solid yield stress: {yield_s/1e6:.0f} MPa")
print(f"relative density: {R:.2f}; edge length: {length*1e9:.0f} nm")
print("EXAMPLE RESULTS")
print(f"t/l: {tau:.4f}; edge thickness: {t*1e9:.2f} nm")
print(f"hinge moment: {M_p*1e18:.3f} nN nm")
print(f"vertical force per inclined edge: {P*1e9:.3f} nN")
print(f"collapse stress, leading law: {collapse/1e6:.3f} MPa")
print(f"collapse stress, frame LP: {lp_free*yield_s/1e6:.3f} MPa")
print(f"confined, yield*R/3: {yield_s*R/3e6:.2f} MPa")
print(f"confined, frame LP: {lp_confined*yield_s/1e6:.2f} MPa")
print(f"foam modulus, slender edges: {E_foam/1e6:.1f} MPa")
print(f"collapse stress/foam modulus: {100*collapse/E_foam:.2f} %")
for dens in (0.05, 0.10, 0.20):
    print(f"R={dens:.2f}: leading collapse stress "
          f"{C*yield_s*dens**1.5/1e6:.3f} MPa")
print(f"slender-edge t/l at R=0.70: {np.sqrt(0.7/density_factor):.2f}")
print("NEGLECTED EFFECTS AND CHECKS")
axial_change = collapse_with_axial(tau)/(C*R**1.5)-1
print(f"axial-force change: {100*axial_change:.1f} %")
print(f"mean shear/shear yield: {np.sqrt(3)*n_axial:.3f}")
print(f"stress factor if clear edge is l-t: {1/(1-tau):.2f}")
print(f"density after overlap removal: {R*share:.4f}")
print(f"assumed buckling strain, not from this frame: {100*buckling_strain:.0f} %")
print("buckling stress at that assumed strain: "
      f"{buckling_strain*E_foam/1e6:.2f} MPa")
print(f"crossover density if buckling came at that strain: {R_cross:.3f}")
print(f"solid surface stress input: {gamma_solid:.2f} N/m")
print(f"surface-induced axial core stress/yield: {surface_ratio:.2f}")
print(f"hinge-moment loss, sideways squeeze ignored: {100*surface_ratio**2:.0f} %")
print(f"liquid surface tension input: {gamma_liquid:.2f} N/m")
print(f"pore throat radius, edge tilt ignored: {throat*1e9:.1f} nm")
print(f"capillary pressure on drying, for that radius: {capillary/1e6:.1f} MPa")
print(f"room, use, softening: {T_room}, {T_use}, {T_soft} deg C")
print("collapse stress at use temperature, linear softening: "
      f"{collapse*hot_factor/1e6:.2f} MPa")
print(f"polishing pressure (2 psi): {polish/1e6:.4f} MPa")
print(f"collapse stress/polishing pressure: {collapse/polish:.0f}")
print(f"cubic cell side: {2*r2*length*1e9:.1f} nm")
print("all good")
```

Printed output:

```
TESTS ON THE FULL FRAME
density factor R/(t/l)^2: 1.0607
C from formula: 0.3237; from frame: 0.3237
fitted density exponent, free sides: 1.4995
confined stress/(yield*R/3), t/l=0.02 and 0.04: 1.0000, 1.0000
EXAMPLE INPUTS (rough)
solid modulus: 4.0 GPa
solid yield stress: 80 MPa
relative density: 0.10; edge length: 20 nm
EXAMPLE RESULTS
t/l: 0.3071; edge thickness: 6.14 nm
hinge moment: 4.632 nN nm
vertical force per inclined edge: 0.655 nN
collapse stress, leading law: 0.819 MPa
collapse stress, frame LP: 0.800 MPa
confined, yield*R/3: 2.67 MPa
confined, frame LP: 2.67 MPa
foam modulus, slender edges: 23.0 MPa
collapse stress/foam modulus: 3.56 %
R=0.05: leading collapse stress 0.289 MPa
R=0.10: leading collapse stress 0.819 MPa
R=0.20: leading collapse stress 2.316 MPa
slender-edge t/l at R=0.70: 0.81
NEGLECTED EFFECTS AND CHECKS
axial-force change: -2.3 %
mean shear/shear yield: 0.266
stress factor if clear edge is l-t: 1.44
density after overlap removal: 0.0860
assumed buckling strain, not from this frame: 5 %
buckling stress at that assumed strain: 1.15 MPa
crossover density if buckling came at that strain: 0.042
solid surface stress input: 0.04 N/m
surface-induced axial core stress/yield: 0.33
hinge-moment loss, sideways squeeze ignored: 11 %
liquid surface tension input: 0.07 N/m
pore throat radius, edge tilt ignored: 14.2 nm
capillary pressure on drying, for that radius: 9.8 MPa
room, use, softening: 25, 125, 450 deg C
collapse stress at use temperature, linear softening: 0.63 MPa
polishing pressure (2 psi): 0.0138 MPa
collapse stress/polishing pressure: 59
cubic cell side: 56.6 nm
all good
```
